Dear Lena,

A fast electron that crosses a face of your silicon foil excites surface losses, and the same face removes part of the bulk losses. Both effects come out of one electrostatic boundary problem, which I solve below for normal incidence.

## Premises and conventions

1. The electron has charge $-e$ and moves along $z$ at constant speed $v$, so that $z=vt$ and the lateral position is zero. Its recoil is neglected.
2. Each medium has a local dielectric function $\varepsilon(\omega)$ relative to vacuum. It does not depend on wavevector.
3. The fields are quasi-static, $\mathbf E=-\nabla\phi$. Retardation is left out.
4. The foil has two flat faces normal to $z$, with vacuum outside. It is thick enough for each face to be treated as the boundary of a half-space.

I use SI units and the time factor $e^{-i\omega t}$, for which absorption means $\mathrm{Im}\,\varepsilon>0$ at $\omega>0$. The fine-structure constant is $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$. I write $\mathbf q$ for the wavevector parallel to the face, $q=|\mathbf q|$ and $k=\omega/v$.

The loss probability $dP/d\omega$ is defined as the energy handed to the foil per unit frequency, divided by $\hbar\omega$. It is thus an expected net number of quanta per unit frequency.

## The potential at one face

Let medium 1 fill $z<0$ and medium 2 fill $z>0$. Keeping both general lets one calculation serve for entry and exit. The charge density of the electron, Fourier transformed in time and in the lateral coordinates, is

$$\rho(q,z,\omega)=-e\int dt\,e^{i\omega t}\,\delta(z-vt)=-\frac{e}{v}\,e^{ikz}.$$

Poisson's equation in medium $j$ then reads

$$\left(\frac{\partial^2}{\partial z^2}-q^2\right)\phi=-\frac{\rho}{\varepsilon_0\varepsilon_j}.$$

A particular solution is $(A/\varepsilon_j)e^{ikz}$. Inserting it gives $-(k^2+q^2)A=e/(\varepsilon_0v)$, hence

$$A=-\frac{e}{\varepsilon_0v\,(q^2+k^2)}.$$

To this we add the homogeneous solutions that decay away from the face:

$$\phi_1=\frac{A}{\varepsilon_1}e^{ikz}+B\,e^{qz},\qquad \phi_2=\frac{A}{\varepsilon_2}e^{ikz}+C\,e^{-qz}.$$

Two conditions hold at $z=0$. Continuity of $\phi$ gives

$$B-C=A\left(\frac1{\varepsilon_2}-\frac1{\varepsilon_1}\right).$$

Continuity of $\varepsilon\,\partial\phi/\partial z$ gives $ikA+\varepsilon_1qB=ikA-\varepsilon_2qC$, that is, $\varepsilon_1B=-\varepsilon_2C$. Solving the pair,

$$B=-\frac{A(\varepsilon_2-\varepsilon_1)}{\varepsilon_1(\varepsilon_1+\varepsilon_2)},\qquad C=\frac{A(\varepsilon_2-\varepsilon_1)}{\varepsilon_2(\varepsilon_1+\varepsilon_2)}.$$

Their sum will be needed:

$$B+C=-A\,S,\qquad S=\frac{(\varepsilon_2-\varepsilon_1)^2}{\varepsilon_1\varepsilon_2(\varepsilon_1+\varepsilon_2)}.$$

Exchanging the two media leaves $B+C$ unchanged and reverses the sign of $B-C$.

## The work done on the electron

The force along $z$ is $-eE_z=e\,\partial\phi/\partial z$. The energy lost by the electron is minus the work done by this force:

$$W=-e\int dz\,\left.\frac{\partial\phi}{\partial z}\right|_{t=z/v}.$$

Writing $\phi$ through its Fourier components gives

$$W=\int\frac{d^2q}{(2\pi)^2}\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,w(q,\omega),\qquad w=-e\int dz\,e^{-ikz}\,\frac{\partial\phi(q,z,\omega)}{\partial z}.$$

The potential is real in space and time and depends on $\mathbf q$ through $q$ alone, so $w(q,-\omega)=w^*(q,\omega)$. The two halves of the frequency integral therefore combine into twice the real part. With $d^2q=2\pi q\,dq$,

$$W=\int_0^\infty d\omega\;\frac{1}{2\pi^2}\int q\,dq\;\mathrm{Re}\,w.$$

**Bulk part.** The particular solution contributes $-e\,ikA/\varepsilon_j$ to $w$ per unit path length. In vacuum this is purely imaginary and drops out. In the foil its real part is

$$\frac{e^2k}{\varepsilon_0v(q^2+k^2)}\,\mathrm{Im}\frac{-1}{\varepsilon}.$$

The integral over $q$ grows logarithmically, so this part needs an upper limit $q_c$:

$$\int_0^{q_c}\frac{q\,dq}{q^2+k^2}=L(\omega),\qquad L(\omega)=\frac12\ln\left(1+\frac{q_c^2v^2}{\omega^2}\right).$$

Division by $\hbar\omega$ gives the bulk loss probability per unit length,

$$\frac{d^2P_{\rm bulk}}{d\omega\,dz}=\frac{2\alpha c}{\pi v^2}\,L(\omega)\,\mathrm{Im}\frac{-1}{\varepsilon}.$$

**Face part.** The two decaying fields contribute

$$w_{\rm face}=-e\left[\frac{qB}{q-ik}-\frac{qC}{q+ik}\right]=-e\,q\,\frac{q(B-C)+ik(B+C)}{q^2+k^2}.$$

Now add the entry face (vacuum, then foil) and the exit face (foil, then vacuum). Moving the exit plane to $z=a$ multiplies its fields by $e^{ika}$, while the factor $e^{-ikz}$ in $w$ supplies $e^{-ika}$. The position of the plane therefore has no effect on $w_{\rm face}$.

The $B-C$ terms of the two faces are equal and opposite, so they cancel in the loss of the foil. The $B+C$ terms are equal. I define the contribution of one face as half the sum of the two. With $B+C=-AS$ and the value of $A$, its real part is

$$\mathrm{Re}\,w_{\rm face}=\frac{e^2kq}{\varepsilon_0v(q^2+k^2)^2}\,\mathrm{Im}\,S.$$

## The integral over wavevector

This time the integral converges, and I extend it to infinity. The substitution $q=k\tan\theta$ gives

$$\int_0^\infty\frac{q^2\,dq}{(q^2+k^2)^2}=\frac1k\int_0^{\pi/2}\sin^2\theta\,d\theta=\frac{\pi}{4k}.$$

The energy lost to one face per unit frequency is therefore

$$\frac{dW_{\rm face}}{d\omega}=\frac{1}{2\pi^2}\,\frac{e^2k}{\varepsilon_0v}\,\frac{\pi}{4k}\,\mathrm{Im}\,S=\frac{e^2}{8\pi\varepsilon_0v}\,\mathrm{Im}\,S=\frac{\alpha\hbar c}{2v}\,\mathrm{Im}\,S.$$

With one medium vacuum and the other $\varepsilon$, partial fractions separate two resonances:

$$S=\frac{(\varepsilon-1)^2}{\varepsilon(\varepsilon+1)}=1+\frac1\varepsilon-\frac{4}{\varepsilon+1}.$$

Taking the imaginary part and dividing by $\hbar\omega$, we arrive at Ritchie's result for one face:

$$\boxed{\frac{dP_{\rm face}}{d\omega}=\frac{\alpha c}{v\,\omega}\left[2\,\mathrm{Im}\frac{-1}{\varepsilon+1}-\frac12\,\mathrm{Im}\frac{-1}{\varepsilon}\right]}$$

In Gaussian units the prefactor $\alpha c/(v\omega)$ is $e^2/(\hbar v\omega)$. The first term is the surface loss. The second is the begrenzung correction: it has the shape of the bulk loss function and a negative sign, so it takes losses away from the bulk part.

## Total number of losses

Let $g(\omega)$ be a causal response function that is finite at $\omega=0$ and vanishes at infinite frequency. The Kramers–Kronig relation at zero frequency reads

$$g(0)=\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,g(\omega)}{\omega}\,d\omega.$$

I apply it to two functions. The first is $1/\varepsilon-1$, the bulk response to an external charge. The second is $1/(\varepsilon+1)-1/2$, which is half the response $-(\varepsilon-1)/(\varepsilon+1)$ of the face to a charge outside. Both vanish at infinite frequency, where $\varepsilon\to1$. Hence

$$\int_0^\infty\frac{d\omega}{\omega}\,\mathrm{Im}\frac{-1}{\varepsilon}=\frac\pi2\left(1-\frac1{\varepsilon(0)}\right),\qquad \int_0^\infty\frac{d\omega}{\omega}\,\mathrm{Im}\frac{-1}{\varepsilon+1}=\frac\pi4\,\frac{\varepsilon(0)-1}{\varepsilon(0)+1}.$$

Multiplied by the prefactors in the boxed formula, these give the expected number of surface losses $N_s$ and the number of bulk losses removed $\Delta_b$, both per face:

$$N_s=\frac{\pi\alpha c}{2v}\,\frac{\varepsilon(0)-1}{\varepsilon(0)+1},\qquad \Delta_b=\frac{\pi\alpha c}{4v}\left(1-\frac1{\varepsilon(0)}\right).$$

Under the stated premises the static dielectric constant and the speed fix both totals. The shape of the spectrum does not enter.

## The Drude metal

For a Drude metal with plasma frequency $\omega_p$ and damping rate $\gamma>0$,

$$\varepsilon(\omega)=1-\frac{\omega_p^2}{\omega(\omega+i\gamma)}.$$

With $\omega_s=\omega_p/\sqrt2$, the two loss functions are

$$\mathrm{Im}\frac{-1}{\varepsilon}=\frac{\gamma\,\omega\,\omega_p^2}{(\omega^2-\omega_p^2)^2+\gamma^2\omega^2},\qquad \mathrm{Im}\frac{-1}{\varepsilon+1}=\frac12\,\frac{\gamma\,\omega\,\omega_s^2}{(\omega^2-\omega_s^2)^2+\gamma^2\omega^2}.$$

As $\gamma\to0$, the first vanishes at every $\omega>0$ except $\omega_p$, and the second at every $\omega>0$ except $\omega_s$. Their integrals with weight $1/\omega$ do not shrink: $|\varepsilon|\to\infty$ as $\omega\to0$, so the sum rules give $\pi/2$ and $\pi/4$ for any $\gamma>0$. In the limit of weak damping the losses therefore form two sharp lines. Per face,

$$P_s=\frac{\pi\alpha c}{2v}\ \text{ at }\ \omega_s=\frac{\omega_p}{\sqrt2},\qquad \Delta P_b=-\frac{\pi\alpha c}{4v}\ \text{ at }\ \omega_p.$$

In Gaussian units these are $\pi e^2/(2\hbar v)$ and $-\pi e^2/(4\hbar v)$. Each face adds twice as many surface plasmons as it removes bulk plasmons.

For a foil of thickness $a$ the bulk line collects the path term and the correction from two faces:

$$P_b(a)=\frac{\alpha c\,\omega_p}{v^2}\,L(\omega_p)\,a-\frac{\pi\alpha c}{2v}.$$

Plotted against thickness in the thick-foil regime, the bulk yield is a straight line. Extrapolated to $a=0$, it meets the vertical axis at $-P_s$. The cutoff $q_c$ affects the slope and leaves this intercept alone.

## Your silicon foil at 200 keV

The kinetic energy $T$ fixes the speed through $\gamma_L=1+T/(m_ec^2)$ and $v=c\sqrt{1-1/\gamma_L^2}$. This gives $\gamma_L=$ 1.39 and $v/c=$ 0.695.

For undoped silicon I take $\varepsilon(0)=$ 11.7 (300 K, compiled value, Ioffe Institute). The sum rules then need no further material parameter. The Drude column is the metallic limit $\varepsilon(0)\to\infty$ at the same speed.

| Expected number per face | Drude metal | Si |
|---|---|---|
| Surface losses added | 0.0165 | 0.0139 |
| Bulk losses removed | 0.00824 | 0.00754 |
| Net change | 0.00824 | 0.00635 |

The silicon column counts losses of all frequencies, because the sum rules integrate over the whole spectrum. For the two faces together, the surface losses in silicon amount to 0.0278, and the begrenzung correction removes 0.0151 bulk losses.

To place the lines and to examine premise 4, I use a model foil: a Drude metal with an assumed $\hbar\omega_p=$ 16 eV and a thickness of 100 nm. Its surface line lies at 11.3 eV. The factor $q^2/(q^2+k^2)^2$ in the face integral is largest at $q=k$, and at $\omega_s$ a field with this wavevector decays over $v/\omega_s=$ 12.1 nm. The model foil is 8.25 times as thick as that.

Premise 3 deserves the same scrutiny at your beam energy. With retardation, a field in vacuum decays as $\exp(-|z|\sqrt{q^2-\omega^2/c^2})$ for $q>\omega/c$. At $q=\omega/v$ the decay constant is then $q/\gamma_L$, where the quasi-static treatment has $q$. These differ by the factor 1.39, so the table gives the values of the quasi-static theory, and a retarded calculation has to replace the decay constants from the start.

Tomas